**Exact scattering by a linearly rotating magnetic wall**

The program computes the transmission $T$, reflection $R$, mistracking $M=T_{\downarrow\uparrow}$ and conductance $G=(e^2/h)\sum T_{ij}$ for a wall of width $w$ and exchange splitting $\Delta$. Spin labels refer to the local magnetization, and $E$ is the longitudinal energy from the mean band bottom. It asserts that the rotating-frame solution agrees with direct integration in the laboratory frame for three modes and three widths; the largest difference is $7.1\times10^{-11}$. Further assertions cover flux conservation, the abrupt and wide-wall laws, the closed-minority limit, the fast-electron law and its first tracking minimum. A smooth wall is integrated separately and compared with its exponential mistracking law at 4 nm. For $E=4$ eV, $\Delta=1$ eV and $w=1$ nm, the output gives $M=0.843$ while $G=1.9999\,e^2/h$, so strong mistracking occurs with almost no reflection. The last lines size temperature, the mode sum of a wide contact, a doubled mass, scattering and orbital bending.

## Verification by program

```python
# Result under test: exact ballistic scattering by a magnetic wall whose
# direction turns linearly by pi over a width w, solved in the rotating frame.
# H = p^2/2m - (Delta/2) n(x).sigma ; E is the longitudinal energy from the mean
# band bottom. eps = 2mE/hbar^2, D = m Delta/hbar^2, q = pi/w,
# k_up,k_dn = sqrt(eps +- D). Spin labels refer to the local magnetization.
# T[i,j], R[i,j]: probability from incident spin j to outgoing spin i (0=up,1=dn).
# Mistracking M = T[1,0]. Conductance G = sum(T) in units of e^2/h.
# Lengths in nm, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

C = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 2m/hbar^2, 1/(eV nm^2)
SZ = np.diag([1.0, -1.0])
J = np.array([[0.0, 1.0], [-1.0, 0.0]])               # i sigma_y


def lead_k(E, Delta):
    return np.sqrt(C * np.array([E + Delta / 2, E - Delta / 2]) + 0j)


def probabilities(amplitude, k):
    """Flux-weighted probabilities; closed channels carry no flux."""
    P = np.zeros((2, 2))
    for i in range(2):
        for j in range(2):
            if k[j].real > 0:
                P[i, j] = k[i].real / k[j].real * abs(amplitude[i, j])**2
    return P


def wall_modes(E, Delta, w):
    eps, D, q = C * E, C * Delta / 2, np.pi / w
    root = np.sqrt(eps * q**2 + D**2 + 0j)
    return np.sqrt(eps + q**2 / 4 + np.array([1, -1]) * root)


def edge_matrices(E, Delta, w):
    eps, D, q = C * E, C * Delta / 2, np.pi / w
    k = wall_modes(E, Delta, w)
    g = (k**2 + q**2 / 4 - D - eps) / (q * k)
    c, s = np.cos(k * w / 2), np.sin(k * w / 2)
    out = []
    for X, dX in ((np.array([c, -g * s]), np.array([-k * s, -g * k * c])),
                  (np.array([s, g * c]), np.array([k * c, -g * k * s]))):
        size = np.linalg.norm(X, axis=0)
        X, dX = X / size, dX / size
        out.append((dX - q / 2 * J @ X) @ np.linalg.inv(X))
    return out


def rotating(E, Delta, w):
    """Exact T and R from the two symmetry sectors."""
    k = lead_k(E, Delta)
    iK = 1j * np.diag(k)
    Sp, Sm = [np.linalg.solve(iK - L, iK + L)
              for L in edge_matrices(E, Delta, w)]
    t = (Sp - Sm) @ SZ / 2
    r = SZ @ (Sp + Sm) @ SZ / 2
    return probabilities(t, k), probabilities(r, k)


def laboratory(E, Delta, theta, x0, x1):
    """T and R by integrating the Schroedinger equation in the fixed frame."""
    eps, D, k = C * E, C * Delta / 2, lead_k(E, Delta)

    def rhs(x, y):
        y = y.reshape(4, 4)
        a = theta(x)
        n_sigma = np.array([[np.cos(a), np.sin(a)], [np.sin(a), -np.cos(a)]])
        return np.concatenate((y[2:], -eps * y[:2] - D * n_sigma @ y[:2])).ravel()

    sol = solve_ivp(rhs, (x0, x1), np.eye(4).ravel(), method="DOP853",
                    rtol=1e-10, atol=1e-12)
    F = sol.y[:, -1].reshape(4, 4)
    one, KL, KR = np.eye(2), np.diag(k), np.diag(k[::-1])
    incoming = F @ np.vstack((one, 1j * KL))
    reflected = F @ np.vstack((one, -1j * KL))
    transmitted = np.vstack((one, 1j * KR))
    ans = np.linalg.solve(np.hstack((transmitted, -reflected)), incoming)
    # In the right lead the local majority is the laboratory down spin.
    return probabilities(ans[:2][::-1], k), probabilities(ans[2:], k)


def fast_law(E, Delta, w):
    xi = C * Delta / 2 / np.sqrt(C * E) * w / np.pi
    return np.sin(np.pi / 2 * np.sqrt(1 + xi**2))**2 / (1 + xi**2)


def G(E, Delta, w):
    return rotating(E, Delta, w)[0].sum()


def M(E, Delta, w):
    return rotating(E, Delta, w)[0][1, 0]


Delta = 1.0
modes = {"fast": 4.0, "slow": 0.6, "closed": 0.3}
fast, slow, closed = modes.values()

# Rotating-frame solution against the laboratory-frame integration.
worst = 0.0
for E in modes.values():
    for w in (0.3, 1.0, 3.0):
        exact = rotating(E, Delta, w)
        direct = laboratory(E, Delta, lambda x: np.pi * x / w, 0.0, w)
        worst = max(worst, max(np.abs(a - b).max() for a, b in zip(exact, direct)))
assert worst < 1e-6

# Flux conservation and equality of the two mistracking probabilities.
for w in (0.2, 1.0, 7.0):
    T, R = rotating(slow, Delta, w)
    assert np.allclose((T + R).sum(axis=0), 1, atol=1e-9)
    assert abs(T[0, 1] - T[1, 0]) < 1e-9

# Abrupt limit and the first tracked part.
ku, kd = lead_k(slow, Delta).real
w = 2e-4
T = rotating(slow, Delta, w)[0]
assert abs(T[1, 0] - 4 * ku * kd / (ku + kd)**2) < 1e-3
assert abs(T.sum() - 8 * ku * kd / (ku + kd)**2) < 2e-3
for i, k in enumerate((ku, kd)):
    first = (2 * k * (ku - kd) * w / (np.pi * (ku + kd)))**2
    assert abs(T[i, i] / first - 1) < 0.01
kc = lead_k(closed, Delta)[0].real
assert abs(G(closed, Delta, w) / (2 * kc * w / np.pi)**2 - 1) < 0.01

# Wide-wall laws, errors measured against the oscillation envelope.
err_M = err_G = 0.0
for w in np.linspace(400, 401, 41):
    q = np.pi / w
    env_M = q**2 * (ku + kd)**2 / (4 * ku * kd * (ku - kd)**2)
    env_G = q**2 * (ku - kd)**2 / (2 * ku * kd * (ku + kd)**2)
    T = rotating(slow, Delta, w)[0]
    err_M = max(err_M, abs(T[1, 0] / env_M - np.sin((ku - kd) * w / 2)**2))
    err_G = max(err_G, abs((2 - T.sum()) / env_G - np.sin((ku + kd) * w / 2)**2))
assert err_M < 0.02 and err_G < 0.02
assert abs(G(closed, Delta, 50.0) - 1) < 1e-3

# Fast-electron law: good for the example, better at higher energy.
grid = np.linspace(0.5, 15, 60)
dev1 = max(abs(M(fast, Delta, w) - fast_law(fast, Delta, w)) for w in grid)
dev2 = max(abs(M(100 * fast, 10 * Delta, w)
               - fast_law(100 * fast, 10 * Delta, w)) for w in grid)
assert dev1 < 0.02 and dev2 < 1e-3 and dev2 < dev1

kappa = C * Delta / 2 / np.sqrt(C * fast)
w_zero = np.sqrt(3) * np.pi / kappa
best = minimize_scalar(lambda w: M(fast, Delta, w), method="bounded",
                       bounds=(0.8 * w_zero, 1.2 * w_zero),
                       options={"xatol": 1e-7})
assert abs(best.x / w_zero - 1) < 0.01 and best.fun < 1e-3

# Smooth wall with the same greatest slope: no corners, exponential tracking.
w_s = 4.0
length = w_s / np.pi
smooth = laboratory(fast, Delta, lambda x: 2 * np.arctan(np.exp(x / length)),
                    -10 * length, 10 * length)[0][1, 0]
smooth_law = 1 / np.cosh(kappa * w_s / 2)**2
assert abs(smooth / smooth_law - 1) < 0.05
w_s2 = 6.0
length2 = w_s2 / np.pi
smooth2 = laboratory(fast, Delta, lambda x: 2 * np.arctan(np.exp(x / length2)),
                     -10 * length2, 10 * length2)[0][1, 0]
assert smooth2 < 0.2 * M(fast, Delta, w_s2)


def wide_contact(w, n):
    """Conductance of a wide contact relative to the same contact, no wall."""
    nodes, weights = np.polynomial.legendre.leggauss(n)
    total = 0.0
    for a, b in ((-Delta / 2, Delta / 2), (Delta / 2, fast)):
        for u, g in zip(nodes, weights):
            total += g * (b - a) / 2 * G((a + b) / 2 + (b - a) / 2 * u, Delta, w)
    return total / (2 * fast)


wide = {}
for w in (0.1, 1.0, 15.0):
    wide[w] = wide_contact(w, 600)
    assert abs(wide[w] - wide_contact(w, 300)) < 2e-3

temperature = 300.0
kT = const.k * temperature / const.e


def thermal(f, E, w):
    u = np.linspace(-15, 15, 301)
    weight = 1 / np.cosh(u / 2)**2
    values = np.array([f(E + kT * v, Delta, w) for v in u])
    return (weight * values).sum() / weight.sum()


G0 = const.e**2 / const.h * 1e6
print(f"exchange splitting {Delta:.1f} eV; mass 1 m_e; e^2/h = {G0:.3f} uS")
for name, E in modes.items():
    k = lead_k(E, Delta)
    tail = (f"k_dn {k[1].real:.4f} 1/nm" if k[1].real > 0
            else f"minority decay rate {k[1].imag:.4f} 1/nm")
    print(f"{name} mode: E {E:.1f} eV, k_up {k[0].real:.4f} 1/nm, {tail}")
print(f"largest difference, rotating vs laboratory frame: {worst:.1e}")
w = 1.0
k1, k2 = wall_modes(fast, Delta, w)
print(f"fast mode, w = {w:.1f} nm: q {np.pi/w:.4f} 1/nm, "
      f"kappa {kappa:.4f} 1/nm, xi {kappa*w/np.pi:.4f}")
print(f"  wave numbers in wall: {k1.real:.4f}, {k2.real:.4f} 1/nm")
for sign, L in zip("+-", edge_matrices(fast, Delta, w)):
    L = L.real
    print(f"  L{sign} (1/nm): upup {L[0,0]:.4f}, updn {L[0,1]:.4f}, "
          f"dnup {L[1,0]:.4f}, dndn {L[1,1]:.4f}")
T, R = rotating(fast, Delta, w)
print(f"  T upup {T[0,0]:.5f}, T dnup {T[1,0]:.5f}, T dndn {T[1,1]:.5f}")
print(f"  R upup {R[0,0]:.2e}, R dnup {R[1,0]:.2e}, R dndn {R[1,1]:.2e}")
print(f"  G {T.sum():.5f} e^2/h = {T.sum()*G0:.3f} uS")
print("w(nm) | fast: M, M fast law, G | slow: M, G | closed: G  (G in e^2/h)")
for w in (0.1, 0.5, 1.0, 2.0, 4.0, 8.0, 15.0):
    print(f"{w:5.1f} | {M(fast,Delta,w):.5f} {fast_law(fast,Delta,w):.5f} "
          f"{G(fast,Delta,w):.5f} | {M(slow,Delta,w):.5f} "
          f"{G(slow,Delta,w):.5f} | {G(closed,Delta,w):.5f}")
for name in ("fast", "slow"):
    a, b = lead_k(modes[name], Delta).real
    g = 8 * a * b / (a + b)**2
    print(f"{name} mode limits: abrupt {g:.5f} e^2/h = {g*G0:.3f} uS, "
          f"adiabatic 2 e^2/h = {2*G0:.3f} uS")
print(f"closed mode: small-width law at 0.1 nm {(2*kc*0.1/np.pi)**2:.5f} e^2/h")
print(f"wide-wall test near 400 nm, error/envelope: M {err_M:.4f}, G {err_G:.4f}")
print(f"fast law, largest error in M for 0.5-15 nm: {dev1:.5f}; "
      f"at 100E, 10Delta: {dev2:.1e}")
print(f"first tracking minimum: law {w_zero:.4f} nm, exact {best.x:.4f} nm, "
      f"M there {best.fun:.1e}")
print("Neglected effects, sized:")
print(f"smooth wall, w = {w_s:.1f} nm: M {smooth:.5f}, law {smooth_law:.5f}; "
      f"linear wall M {M(fast,Delta,w_s):.5f}")
print(f"smooth wall, w = {w_s2:.1f} nm: M {smooth2:.2e}; "
      f"linear wall M {M(fast,Delta,w_s2):.5f}")
print(f"{temperature:.0f} K (kT {kT:.4f} eV), fast M: 1 nm "
      f"{thermal(M,fast,1.0):.5f}, 15 nm {thermal(M,fast,15.0):.5f}")
print(f"{temperature:.0f} K, closed mode G at 1 nm: "
      f"{thermal(G,closed,1.0):.5f} e^2/h")
for w, value in wide.items():
    print(f"wide contact (E_F {fast:.1f} eV), w = {w:.1f} nm: "
          f"G/G(no wall) {value:.4f}")
print(f"mass doubled, fast mode, 1 nm: M {M(2*fast,2*Delta,1.0):.5f}")
path, field = 10.0, 1.8
print(f"rough mean free path {path:.0f} nm: unscattered fraction 1 nm "
      f"{np.exp(-1/path):.3f}, 15 nm {np.exp(-15/path):.3f}")
radius = const.hbar * np.sqrt(C * fast) * 1e9 / (const.e * field) * 1e9
print(f"rough internal field {field:.1f} T: orbit radius {radius:.0f} nm, "
      f"bending over 15 nm {15/radius:.4f} rad")
print("done: every assertion held")
```

Printed output:

```
exchange splitting 1.0 eV; mass 1 m_e; e^2/h = 38.740 uS
fast mode: E 4.0 eV, k_up 10.8679 1/nm, k_dn 9.5846 1/nm
slow mode: E 0.6 eV, k_up 5.3732 1/nm, k_dn 1.6201 1/nm
closed mode: E 0.3 eV, k_up 4.5823 1/nm, minority decay rate 2.2912 1/nm
largest difference, rotating vs laboratory frame: 7.1e-11
fast mode, w = 1.0 nm: q 3.1416 1/nm, kappa 1.2808 1/nm, xi 0.4077
  wave numbers in wall: 11.9255, 8.5260 1/nm
  L+ (1/nm): upup 5.6065, updn -8.5741, dnup -8.5741, dndn 7.1635
  L- (1/nm): upup 26.8214, updn 27.7926, dnup 27.7926, dndn 16.2274
  T upup 0.15668, T dnup 0.84327, T dndn 0.15667
  R upup 1.03e-05, R dnup 3.70e-05, R dndn 2.09e-05
  G 1.99989 e^2/h = 77.477 uS
w(nm) | fast: M, M fast law, G | slow: M, G | closed: G  (G in e^2/h)
  0.1 | 0.99376 0.99834 1.99085 | 0.69677 1.42903 | 0.08161
  0.5 | 0.95881 0.95910 1.99984 | 0.46571 1.44463 | 0.88959
  1.0 | 0.84327 0.84404 1.99989 | 0.11400 1.66870 | 0.99369
  2.0 | 0.48227 0.48419 1.99998 | 0.15350 1.98242 | 0.99924
  4.0 | 0.00465 0.00508 2.00000 | 0.05688 1.99070 | 0.99993
  8.0 | 0.05390 0.05477 2.00000 | 0.00456 1.99974 | 1.00000
 15.0 | 0.00270 0.00240 2.00000 | 0.00002 1.99951 | 1.00000
fast mode limits: abrupt 1.99213 e^2/h = 77.176 uS, adiabatic 2 e^2/h = 77.481 uS
slow mode limits: abrupt 1.42396 e^2/h = 55.165 uS, adiabatic 2 e^2/h = 77.481 uS
closed mode: small-width law at 0.1 nm 0.08510 e^2/h
wide-wall test near 400 nm, error/envelope: M 0.0023, G 0.0004
fast law, largest error in M for 0.5-15 nm: 0.00211; at 100E, 10Delta: 2.1e-05
first tracking minimum: law 4.2485 nm, exact 4.2373 nm, M there 4.9e-15
Neglected effects, sized:
smooth wall, w = 4.0 nm: M 0.02329, law 0.02355; linear wall M 0.00465
smooth wall, w = 6.0 nm: M 1.81e-03; linear wall M 0.10367
300 K (kT 0.0259 eV), fast M: 1 nm 0.84325, 15 nm 0.00276
300 K, closed mode G at 1 nm: 0.99371 e^2/h
wide contact (E_F 4.0 eV), w = 0.1 nm: G/G(no wall) 0.8429
wide contact (E_F 4.0 eV), w = 1.0 nm: G/G(no wall) 0.9765
wide contact (E_F 4.0 eV), w = 15.0 nm: G/G(no wall) 0.9999
mass doubled, fast mode, 1 nm: M 0.70600
rough mean free path 10 nm: unscattered fraction 1 nm 0.905, 15 nm 0.223
rough internal field 1.8 T: orbit radius 3747 nm, bending over 15 nm 0.0040 rad
done: every assertion held
```
